# Constant and gap-threshold level shifts in a three-mode Roothaan iteration: test program

```python
"""Level-shifted Roothaan iteration for one occupied and three virtual orbitals.
Result under test: a small error of mode m is multiplied in each iteration by
    lambda_m = 1 - h_m / (gap_m + s_m),   h_m = gap_m + k_m,
where gap_m is the orbital gap at the solution, k_m the Fock response and s_m
the shift of virtual m. Three rules for s_m are compared:
  constant : s_m = b
  uniform  : s_m = max(0, tau - HOMO-LUMO gap), the same for all virtuals
  selective: s_m = max(0, tau - gap_m), only virtuals below the threshold tau
The formula is compared with numerical derivatives of the full nonlinear map.
Energies are in eV; amplitudes x_m = c_m / c_0 of the occupied orbital.
"""
import numpy as np
from scipy.optimize import minimize_scalar

W = 2.0  # eV, makes the HOMO-LUMO gap change at first order in x_1


def density(x):
    phi = np.concatenate(([1.0], x))
    phi = phi / np.linalg.norm(phi)
    return phi, np.outer(phi, phi)


def energy(P, gap, k):
    return (gap @ np.diag(P)[1:] + k @ P[0, 1:]**2 + W * P[0, 1] * P[1, 1])


def fock(P, gap, k):
    F = np.diag(np.concatenate(([0.0], gap)))
    F[0, 1:] = k * P[0, 1:]
    F[0, 1] += 0.5 * W * P[1, 1]
    F[1:, 0] = F[0, 1:]
    F[1, 1] += W * P[0, 1]
    return F


def scf_step(x, gap, k, rule, value):
    phi, P = density(x)
    F = fock(P, gap, k)
    virtual_space = np.linalg.eigh(P)[1][:, :3]
    e_virt, U = np.linalg.eigh(virtual_space.T @ F @ virtual_space)
    virtuals = virtual_space @ U
    current_gaps = e_virt - phi @ F @ phi
    if rule == "constant":
        shift = np.full(3, value)
    elif rule == "uniform":
        shift = np.full(3, max(0.0, value - current_gaps[0]))
    else:
        shift = np.maximum(0.0, value - current_gaps)
    shifted = F + (virtuals * shift) @ virtuals.T
    new = np.linalg.eigh(shifted)[1][:, 0]
    return new[1:] / new[0]


def jacobian(gap, k, rule, value, d=1e-6):
    cols = [(scf_step(d * e, gap, k, rule, value)
             - scf_step(-d * e, gap, k, rule, value)) / (2 * d)
            for e in np.eye(3)]
    return np.array(cols).T


def radius(gap, k, rule, value):
    return np.max(np.abs(np.linalg.eigvals(jacobian(gap, k, rule, value))))


def multipliers(gap, k, rule, value):
    if rule == "constant":
        s = value
    elif rule == "uniform":
        s = max(0.0, value - gap.min())
    else:
        s = np.maximum(0.0, value - gap)
    return 1 - (gap + k) / (gap + s)


def numerical_optimum(gap, k, rule):
    grid = np.linspace(0.0, 10.0, 201)
    i = int(np.argmin([radius(gap, k, rule, v) for v in grid]))
    lo, hi = grid[max(i - 1, 0)], grid[min(i + 1, 200)]
    res = minimize_scalar(lambda v: radius(gap, k, rule, v),
                          bounds=(lo, hi), method="bounded",
                          options={"xatol": 1e-7})
    return res.x, res.fun


def best_constant(gap, k, p, q):
    h = gap + k
    B = 2 * (gap[p] + gap[q]) - h[p] - h[q]
    C = 2 * gap[p] * gap[q] - h[p] * gap[q] - h[q] * gap[p]
    return (-B + np.sqrt(B * B - 8 * C)) / 4


def run(gap, k, rule, value):
    x = np.full(3, 0.1)
    for n in range(1, 501):
        new = scf_step(x, gap, k, rule, value)
        ratio = np.linalg.norm(new) / np.linalg.norm(x)
        x = new
        if np.linalg.norm(x) < 1e-8:
            return n, ratio
    raise AssertionError("iteration did not converge")


gap = np.array([1.0, 3.0, 8.0])
k = np.array([4.0, -1.0, -2.0])
h = gap + k
print("gaps (eV):", gap, " responses k (eV):", k)
print("stiffnesses h (eV):", h, " w (eV):", W)

# Fock matrix is the derivative of the energy, at a general density
rng = np.random.default_rng(1)
x0, dx = rng.normal(size=3), rng.normal(size=3)
d = 1e-5
Pp, Pm = density(x0 + d * dx)[1], density(x0 - d * dx)[1]
dE = (energy(Pp, gap, k) - energy(Pm, gap, k)) / (2 * d)
trace = np.sum(fock(density(x0)[1], gap, k) * (Pp - Pm)) / (2 * d)
assert abs(dE - trace) < 1e-7
# Half the second derivative of the energy at the solution equals h
for m, e in enumerate(np.eye(3)):
    t = 1e-3
    curv = (energy(density(t * e)[1], gap, k)
            + energy(density(-t * e)[1], gap, k)) / (2 * t * t)
    assert abs(curv - h[m]) < 1e-4
# The gap really changes at first order in x_1
slopes = []
for sign in (1, -1):
    phi, P = density(np.array([sign * 1e-5, 0, 0]))
    V = np.linalg.eigh(P)[1][:, :3]
    F = fock(P, gap, k)
    slopes.append(np.linalg.eigvalsh(V.T @ F @ V)[0] - phi @ F @ phi)
gap_slope = (slopes[0] - slopes[1]) / 2e-5
assert abs(gap_slope) > 1.0
print(f"slope of HOMO-LUMO gap with x_1: {gap_slope:.3f} eV")

# Multipliers against the numerical Jacobian, all rules
for rule in ("constant", "uniform", "selective"):
    for v in (0.0, 0.7, 1.6, 2.5, 3.3, 4.2, 6.0, 9.0):
        numeric = np.sort(np.linalg.eigvals(jacobian(gap, k, rule, v)).real)
        assert np.allclose(numeric, np.sort(multipliers(gap, k, rule, v)),
                           atol=1e-5)
print("unshifted multipliers:",
      np.round(np.diag(jacobian(gap, k, "constant", 0.0)), 4))

# Without shift: a two-cycle
x = np.full(3, 0.1)
history = []
for n in range(300):
    x = scf_step(x, gap, k, "constant", 0.0)
    history.append(density(x)[1][0, 1])
assert abs(history[-1] - history[-3]) < 1e-8
assert abs(history[-1] - history[-2]) > 0.1
cycle = sorted(history[-2:])
print(f"unshifted two-cycle, P_01: {cycle[0]:.4f} and {cycle[1]:.4f}")

print("tau (eV) | radius uniform | radius selective")
for tau in (1.0, 2.0, 2.5, 3.0, 3.5, 4.0, 5.0, 8.0):
    ru, rs = (radius(gap, k, r, tau) for r in ("uniform", "selective"))
    print(f"{tau:8.2f} | {ru:14.4f} | {rs:16.4f}")

# Convergence edge of both gap rules
edge = h[0] / 2
for rule in ("uniform", "selective"):
    assert radius(gap, k, rule, edge - 0.01) > 1
    assert radius(gap, k, rule, edge + 0.01) < 1
print(f"convergence edge of both gap rules: tau = {edge:.3f} eV")

# Optima: closed forms against a search on the numerical Jacobian
b_opt = best_constant(gap, k, 0, 1)
optimum = {"constant": b_opt, "uniform": gap[0] + b_opt,
           "selective": (h[0] + h[1]) / 2}
for rule, value in optimum.items():
    v_num, r_num = numerical_optimum(gap, k, rule)
    lam = multipliers(gap, k, rule, value)
    rho = np.max(np.abs(lam))
    assert abs(v_num - value) < 1e-4 and abs(r_num - rho) < 1e-4
    count, ratio = run(gap, k, rule, value)
    assert abs(ratio - rho) < 1e-4
    print(f"{rule}: best setting {value:.4f} eV (search {v_num:.4f} eV)")
    print("   multipliers", np.round(lam, 4), f"radius {rho:.4f}")
    print(f"   observed error ratio {ratio:.4f}, iterations to 1e-8: {count},"
          f" per decade {-1 / np.log10(rho):.2f}")
rho_const = radius(gap, k, "constant", b_opt)
rho_sel = radius(gap, k, "selective", optimum["selective"])
assert rho_sel < rho_const

# Smaller gap, same responses and same settings
small = np.array([0.2, 3.0, 8.0])
r_small = {r: radius(small, k, r, v) for r, v in optimum.items()}
assert r_small["constant"] > r_small["uniform"] > r_small["selective"]
assert (r_small["constant"] - rho_const) > (r_small["uniform"] - rho_const)
print(f"old settings, LUMO gap reduced to {small[0]:.1f} eV, radius:")
for rule, r in r_small.items():
    print(f"   {rule}: {r:.4f}")

# Counterexample: the overshooting mode lies above a soft LUMO mode
k2 = np.array([0.0, 5.0, 0.0])
h2 = gap + k2
b2, t2 = best_constant(gap, k2, 0, 1), (h2[0] + h2[1]) / 2
best = {}
for rule, value in (("constant", b2), ("selective", t2)):
    v_num, r_num = numerical_optimum(gap, k2, rule)
    best[rule] = np.max(np.abs(multipliers(gap, k2, rule, value)))
    assert abs(v_num - value) < 1e-4 and abs(r_num - best[rule]) < 1e-4
assert best["selective"] > best["constant"]
print("counterexample k (eV):", k2, " h (eV):", h2)
print(f"   constant: b = {b2:.4f} eV, radius {best['constant']:.4f}")
print(f"   selective: tau = {t2:.4f} eV, radius {best['selective']:.4f}")
print("OK")
```

Output:

```
gaps (eV): [1. 3. 8.]  responses k (eV): [ 4. -1. -2.]
stiffnesses h (eV): [5. 2. 6.]  w (eV): 2.0
slope of HOMO-LUMO gap with x_1: 2.000 eV
unshifted multipliers: [-4.      0.3333  0.25  ]
unshifted two-cycle, P_01: -0.4639 and 0.4999
tau (eV) | radius uniform | radius selective
    1.00 |         4.0000 |           4.0000
    2.00 |         1.5000 |           1.5000
    2.50 |         1.0000 |           1.0000
    3.00 |         0.6667 |           0.6667
    3.50 |         0.6364 |           0.4286
    4.00 |         0.6667 |           0.5000
    5.00 |         0.7143 |           0.6000
    8.00 |         0.8000 |           0.7500
convergence edge of both gap rules: tau = 2.500 eV
constant: best setting 2.1085 eV (search 2.1085 eV)
   multipliers [-0.6085  0.6085  0.4064] radius 0.6085
   observed error ratio 0.6085, iterations to 1e-8: 34, per decade 4.64
uniform: best setting 3.1085 eV (search 3.1085 eV)
   multipliers [-0.6085  0.6085  0.4064] radius 0.6085
   observed error ratio 0.6085, iterations to 1e-8: 33, per decade 4.64
selective: best setting 3.5000 eV (search 3.5000 eV)
   multipliers [-0.4286  0.4286  0.25  ] radius 0.4286
   observed error ratio 0.4286, iterations to 1e-8: 20, per decade 2.72
old settings, LUMO gap reduced to 0.2 eV, radius:
   constant: 0.8194
   uniform: 0.6615
   selective: 0.4286
counterexample k (eV): [0. 5. 0.]  h (eV): [1. 8. 8.]
   constant: b = 1.8508 eV, radius 0.6492
   selective: tau = 4.5000 eV, radius 0.7778
OK
```
